# Conduction-Edge Mass of a Zinc-Blende Channel in the Kane Model

InAs and GaAs are candidates for transistor channels because their conduction electrons are light. This problem derives the mass at the conduction edge from three energies, tests the result on both materials, and then asks what mass a thin, filled channel has.

The crystal is unstrained, with a direct gap $E_g>0$ at $\mathbf k=0$. The edge state there is s-like and doubly degenerate by spin. The valence top is p-like and split by spin-orbit coupling, with splitting $\Delta>0$. Energies are measured from the valence top, $m$ is the free-electron mass, and $m^*$ is defined by $E=E_g+\hbar^2k^2/2m^*$ for small $k$. All other bands, called remote, are neglected until part (f).

## (a) How does coupling between bands change a mass?

Derive the equation for the periodic part of a Bloch function and the second-order energy of an isolated band at $\mathbf k=0$.

**Solution.** In Gaussian units the one-electron Hamiltonian is

$$H=\frac{p^2}{2m}+V+H_{so},\qquad H_{so}=\frac{\hbar}{4m^2c^2}(\nabla V\times\mathbf p)\cdot\boldsymbol\sigma .$$

Insert $\psi=e^{i\mathbf k\cdot\mathbf r}u$. Since $\mathbf p\,e^{i\mathbf k\cdot\mathbf r}u=e^{i\mathbf k\cdot\mathbf r}(\mathbf p+\hbar\mathbf k)u$, every $\mathbf p$ is replaced by $\mathbf p+\hbar\mathbf k$. The kinetic term becomes

$$\frac{(\mathbf p+\hbar\mathbf k)^2}{2m}=\frac{p^2}{2m}+\frac{\hbar}{m}\mathbf k\cdot\mathbf p+\frac{\hbar^2k^2}{2m}.$$

The same replacement in $H_{so}$ gives a small term proportional to $k$, which we neglect. Then

$$\Big[H+\frac{\hbar}{m}\mathbf k\cdot\mathbf p+\frac{\hbar^2k^2}{2m}\Big]u=Eu .$$

The last term in the bracket is a number. The middle term is the perturbation $H'$. If its diagonal element vanishes at the edge, second-order perturbation theory gives

$$E=E_c+\frac{\hbar^2k^2}{2m}+\frac{\hbar^2}{m^2}\sum_{n\ne c}\frac{|\mathbf k\cdot\mathbf p_{cn}|^2}{E_c-E_n}.$$

Dividing the $k^2$ terms by $\hbar^2k^2/2m$ yields, with $p_{cn}$ the component along $\mathbf k$,

$$\frac{m}{m^*}=1+\frac2m\sum_{n\ne c}\frac{|p_{cn}|^2}{E_c-E_n}.$$

A level below the edge pushes it upward as $k$ grows and makes the electron lighter. A level above does the opposite.

This sum was tested on a one-dimensional crystal with $\hbar=m=1$, unit period and $V=-10\cos2\pi x+6\cos4\pi x$. For the second band at $k=0$, the sum gives $-8.3259$ and the numerical curvature of the band gives $-8.3258$. The negative sign means that this band bends downward.

## (b) How many constants describe the coupling?

Let $S$ be the real conduction orbital and $X,Y,Z$ the real valence orbitals. Use symmetry to find the matrix elements of $\mathbf p$ among them.

**Solution.** $S$ is unchanged by every operation of the tetrahedral group, while $X,Y,Z$ transform like $x,y,z$.

- A half turn about $x$ reverses $p_y$ and $p_z$ and leaves $S$ alone, so $\langle S|p_y|S\rangle=\langle S|p_z|S\rangle=0$. A half turn about $z$ removes $\langle S|p_x|S\rangle$. The diagonal element in part (a) therefore vanishes.
- The half turn about $x$ keeps $p_x$ but reverses $Y$ and $Z$, so $\langle S|p_x|Y\rangle=\langle S|p_x|Z\rangle=0$. The other unlike pairs vanish similarly.
- Threefold rotations about a cube diagonal make $\langle S|p_x|X\rangle$, $\langle S|p_y|Y\rangle$ and $\langle S|p_z|Z\rangle$ equal.
- Among the p orbitals, half turns leave only elements such as $\langle X|p_y|Z\rangle$. The mirror exchanging $x$ and $z$ makes this equal to $\langle Z|p_y|X\rangle$. For real orbitals, however, $\mathbf p=-i\hbar\nabla$ has imaginary elements, and hermiticity makes them antisymmetric. The element is thus zero.

The one surviving constant is imaginary. We define a real $P$, with the dimension of energy times length, by

$$P=-\frac{i\hbar}{m}\langle S|p_x|X\rangle,\qquad \langle S|H'|X_j\rangle=iPk_j .$$

The momentum operator does not act on spin, so the coupling conserves it. The Kane energy expresses the same constant in energy units:

$$E_P=\frac{2m}{\hbar^2}P^2 .$$

## (c) What does spin-orbit coupling do to the valence states?

Find the valence levels at $\mathbf k=0$, and how a p orbital pointing along an arbitrary direction is shared between them.

**Solution.** The vector operator $\nabla V\times\mathbf p$ is axial and has imaginary, antisymmetric elements between real p orbitals. Cubic symmetry makes it proportional to the matrices $(L_a)_{bc}=-i\epsilon_{abc}$, which are those of angular momentum one. Between $S$ and $X$, half turns allow only its $x$ component. The mirror exchanging $y$ and $z$ reverses that component but neither orbital, so this element vanishes too. Within the p shell we may write

$$H_{so}=\frac{\Delta}{3}\,\mathbf L\cdot\boldsymbol\sigma .$$

To find the eigenvalues, set $\mathbf J=\mathbf L+\boldsymbol\sigma/2$. Then $J^2=L^2+\mathbf L\cdot\boldsymbol\sigma+3/4$ with $L^2=2$, so

$$\mathbf L\cdot\boldsymbol\sigma=j(j+1)-\tfrac{11}{4}=\begin{cases}1,&j=3/2\ \text{(four states)}\\-2,&j=1/2\ \text{(two states)}.\end{cases}$$

The levels differ by $\Delta$, as the prefactor was chosen to ensure. Putting the centre of the shell at $-\Delta/3$ places them at $0$ and $-\Delta$.

The projectors on the two levels must be 1 on one eigenvalue and 0 on the other. They are

$$\Pi_{3/2}=\frac{2+\mathbf L\cdot\boldsymbol\sigma}{3},\qquad \Pi_{1/2}=\frac{1-\mathbf L\cdot\boldsymbol\sigma}{3}.$$

Let $|n\rangle=\sum_j n_j|X_j\rangle$ be the orbital along the real unit vector $\mathbf n$. Then

$$\langle n|L_a|n\rangle=-i\sum_{bc}\epsilon_{abc}n_bn_c=0,$$

because $\epsilon_{abc}$ is antisymmetric and $n_bn_c$ is symmetric. Hence, for spins $s,s'$,

$$\langle ns|\Pi_{3/2}|ns'\rangle=\tfrac23\delta_{ss'},\qquad \langle ns|\Pi_{1/2}|ns'\rangle=\tfrac13\delta_{ss'} .$$

The weights depend neither on direction nor on spin, and no spin mixing appears.

## (d) What is the conduction-edge mass?

Combine the previous parts, and examine small and large $\Delta$ at fixed $E_g$ and $E_P$.

**Solution.** Take $\mathbf n$ along $\mathbf k$. From part (b), $\langle X_j|H'|S\rangle=(iPk_j)^*=-iPk_j$, so

$$H'|Ss\rangle=-iPk\,|ns\rangle .$$

The conduction state couples to the p orbital along $\mathbf k$ alone. That orbital has weight $2/3$ at energy $0$ and $1/3$ at $-\Delta$. The energy denominators are $E_g$ and $E_g+\Delta$, and since the second-order matrix is diagonal in spin, both spin states receive the same shift:

$$E=E_g+\frac{\hbar^2k^2}{2m}+P^2k^2\left[\frac{2}{3E_g}+\frac{1}{3(E_g+\Delta)}\right].$$

Substitute $P^2=E_P\hbar^2/2m$ and divide the $k^2$ terms by $\hbar^2k^2/2m$:

$$\boxed{\frac{m}{m^*}=1+\frac{E_P}{3}\left[\frac{2}{E_g}+\frac{1}{E_g+\Delta}\right]}$$

The mass is isotropic because the weights are. The 1 is the free-electron term, and the rest is repulsion from the valence bands.

For $\Delta\to0$ the bracket becomes $3/E_g$, so $m/m^*\to1+E_P/E_g$. For $\Delta\to\infty$ the split-off band drops out and $m/m^*\to1+2E_P/3E_g$. At fixed gap, a larger splitting thus gives a heavier electron. If $E_g$ is much smaller than both $\Delta$ and $E_P$, the first valence term dominates and $m^*/m\approx3E_g/2E_P$: a small gap means a small mass. The range of $k$ in which this mass applies then shrinks as well, as part (g) shows.

## (e) What does the formula give for InAs and GaAs?

Use rough low-temperature values. For InAs take $E_g=0.42$, $\Delta=0.39$ and $E_P=22$ eV. For GaAs take $1.52$, $0.34$ and $29$ eV.

**Solution.** For InAs,

$$\frac{m}{m^*}=1+\frac{2(22)}{3(0.42)}+\frac{22}{3(0.81)}=1+34.92+9.05=44.97,$$

so $m^*=0.0222\,m=2.03\times10^{-29}$ g. For GaAs,

$$\frac{m}{m^*}=1+\frac{2(29)}{3(1.52)}+\frac{29}{3(1.86)}=1+12.72+5.20=18.92,$$

so $m^*=0.0529\,m=4.82\times10^{-29}$ g.

Diagonalizing the full eight-by-eight matrix at small $k$ gives $m/m^*=44.9741$ and $18.9164$, equal to the formula to all printed digits. This confirms the algebra of the model, not its truth for the crystal.

Setting $\Delta=0$ would give $0.0187\,m$ and $0.0498\,m$, which are 16 % and 6 % below the values with splitting. The correction is larger in InAs because there $\Delta$ is comparable with the gap.

Measured masses are roughly $0.023$ to $0.026\,m$ for InAs and $0.067\,m$ for GaAs. Relative to these, the formula is low by 3 to 14 % for InAs and by 21 % for GaAs. It places the two materials in the right order and gives the right size, but it is not a precise predictor for GaAs.

## (f) Can remote bands explain the difference?

Add a p-like level at height $D$ above the conduction edge, without spin-orbit splitting and with its own Kane energy $E_P'$. Compare its effect with the missing inverse mass.

**Solution.** The denominator is now $E_g-(E_g+D)=-D$. The level's whole p orbital along $\mathbf k$ sits at one energy, so the added energy is $-P'^2k^2/D$, and

$$\delta\!\left(\frac m{m^*}\right)=-\frac{E_P'}{D}.$$

Such a level makes the electron heavier, which is the needed direction. With the round model values $D=E_P'=3$ eV the change is $-1.0$, and diagonalization with the extra level gives the same. The value of $E_P'$ is assumed for illustration, not derived for either crystal; the change scales in proportion to it, and values near 6 eV, which are quoted for GaAs, would double it.

The measured GaAs mass requires $1/0.067-18.92=-4.0$, so this model level supplies about a quarter of the difference. For InAs the missing amount is $-1.5$ to $-6.5$. The wide range has a simple origin: when the mass is small, a small uncertainty in it is a large one in its inverse. An error $\delta$ in $m/m^*$ shifts the predicted mass by a fraction of order $\delta/(m/m^*)$, so the same missing term matters less in InAs than in GaAs.

The comparison cannot assign the whole difference to remote bands, because $E_P$ is itself uncertain. Lowering it by 10 % raises the predicted masses to $0.0246\,m$ and $0.0584\,m$. The first lies within the rough measured range; the second is still too small. To absorb the entire difference, $E_P$ would have to be 19 to 21 eV in InAs and 22.5 eV in GaAs. Commonly tabulated Kane energies of this size, about 21.5 eV for InAs and 28.8 eV for GaAs, are fitted together with a remote-band term of about $-5.8$ and $-3.9$ in $m/m^*$, chosen so that masses of $0.026\,m$ and $0.067\,m$ are recovered. Using such a value while dropping that term is not a parameter-free prediction, and it gives a mass that is too small.

## (g) How does the mass change away from the edge?

Solve the eight-band model without perturbation theory. Find the first correction to the parabola and the mass $m_o=\hbar^2k/(dE/dk)$ at finite $k$.

**Solution.** Write $u=c|Ss\rangle+|v\rangle$, with $|v\rangle$ in the valence space, and let $H_v$ be the valence Hamiltonian of part (c). Set $x=\hbar^2k^2/2m$ and $E'=E-x$. The valence part of the eigenvalue equation is

$$(E'-H_v)|v\rangle=-iPk\,c\,|ns\rangle .$$

The conduction part is $(E'-E_g)c=iPk\langle ns|v\rangle$. Solve the first for $|v\rangle$ and insert it in the second. The factors combine as $(i)(-i)=1$, and the weights of part (c) give

$$E'-E_g=P^2k^2g(E'),\qquad g(E)=\frac{2}{3E}+\frac{1}{3(E+\Delta)} .$$

Let $\varepsilon=E-E_g$ and $\eta=E'-E_g=\varepsilon-x$. Since $P^2k^2=E_Px$, the equation reads $\eta=E_Px\,g(E_g+\eta)$. Write $g_0=g(E_g)$ and $g_1=|g'(E_g)|$, where

$$|g'(E)|=\frac{2}{3E^2}+\frac{1}{3(E+\Delta)^2}.$$

Because $g$ decreases, $g(E_g+\eta)\approx g_0-g_1\eta$. Using $\eta\approx E_Pg_0x$ in the correction gives

$$\eta\approx E_Pg_0x-E_P^2g_0g_1x^2 .$$

With $M=m/m^*=1+E_Pg_0$, adding $x$ yields $\varepsilon\approx Mx-E_P^2g_0g_1x^2$. In the small term replace $x$ by $\varepsilon/M$:

$$\frac{\hbar^2k^2}{2m^*}=Mx\approx\varepsilon(1+\alpha\varepsilon),\qquad
\alpha=\frac{E_P^2g_0g_1}{M^2}=\Big(1-\frac{m^*}{m}\Big)^2\frac{g_1}{g_0}.$$

The last form uses $E_Pg_0=M-1$. The low-temperature inputs give $\alpha=2.05$ eV$^{-1}$ for InAs and $0.56$ eV$^{-1}$ for GaAs. The parabola requires $\alpha\varepsilon\ll1$. For a small gap $\alpha$ is of order $1/E_g$, so the energy must then be small compared with the gap.

For the mass at finite $k$, differentiate $\eta=E_Px\,g(E')$ with respect to $x$:

$$\frac{d\eta}{dx}=E_Pg-E_Px|g'|\frac{d\eta}{dx}
\quad\Rightarrow\quad
\frac{d\eta}{dx}=\frac{E_Pg}{1+E_Px|g'|}.$$

Since $dE/dk=(\hbar^2k/m)\,d\varepsilon/dx$ and $\varepsilon=x+\eta$,

$$\frac{m}{m_o}=\frac{d\varepsilon}{dx}=1+\frac{E_P\,g(E')}{1+E_Px|g'(E')|} .$$

At $k=0$ this returns the edge mass.

## (h) Which mass does a gated channel have?

Take a 10 nm channel at 300 K holding $2\times10^{12}$ electrons per cm$^2$. Use rough gaps of $0.35$ eV for InAs and $1.42$ eV for GaAs, with $\Delta$ and $E_P$ unchanged. Let the conduction envelope vanish at both walls.

**Solution.** The lowest envelope is a half sine wave, so $k_z=\pi/L=0.314$ nm$^{-1}$. For one subband with two spins at zero-temperature filling, the density is $k_F^2/2\pi$. Here it equals $0.02$ nm$^{-2}$, so $k_F=0.354$ nm$^{-1}$. The total wave vector at the Fermi level is $\sqrt{k_z^2+k_F^2}=0.474$ nm$^{-1}$.

The energy depends on $k$ alone, so $\partial E/\partial k_\parallel=(k_\parallel/k)\,dE/dk$. The in-plane mass $\hbar^2k_\parallel/(\partial E/\partial k_\parallel)$ is therefore $m_o$ at the total $k$. The model gives:

| | InAs | GaAs |
|---|---:|---:|
| Edge mass ($m$) | 0.0189 | 0.0497 |
| Subband bottom, parabolic (eV) | 0.199 | 0.076 |
| Subband bottom, Kane (eV) | 0.147 | 0.072 |
| Mass at subband bottom ($m$) | 0.032 | 0.054 |
| Mass at Fermi level ($m$) | 0.043 | 0.059 |

The smaller gap lowers the edge mass by 15 % in InAs and 6 % in GaAs relative to low temperature. This estimate puts the entire gap change into the denominators and holds $E_P$ fixed. Thermal motion acts the other way: at a bulk energy of $1.5\,kT$ the masses are $0.0225\,m$ and $0.0520\,m$. These are masses at one representative energy, not thermal averages.

Confinement and filling matter more in InAs. Its mass at the Fermi level is 2.3 times the edge mass, against 1.2 times in GaAs. The InAs Fermi level lies $0.1468+0.1276=0.2744$ eV above the bulk edge, an energy comparable with the gap. An expansion for small energy is not guaranteed to be accurate there, so the full dispersion was used.

The Fermi level lies $4.9\,kT$ above the subband bottom in InAs and $3.3\,kT$ in GaAs, so both gases are degenerate. The second subbands start at 0.41 and 0.26 eV, above the respective Fermi levels of 0.27 and 0.16 eV, which is consistent with filling one subband between hard walls. A shallow barrier can change this: for GaAs between Al$_{0.3}$Ga$_{0.7}$As barriers the second subband drops to about 0.14 eV, close to the Fermi level, and holds roughly a tenth of the electrons at 300 K.

This mass enters the gate response. From $n=k_\parallel^2/2\pi$,

$$\frac{dn}{dE}=\frac{k_\parallel}{\pi}\frac{1}{\partial E/\partial k_\parallel}=\frac{m_o}{\pi\hbar^2}.$$

The channel's quantum capacitance per area at zero temperature, $e^2dn/dE$, is thus proportional to the mass at the Fermi level. In this InAs example the edge mass would underestimate it by a factor of 2.3.

A width of 10 nm and a density of order $10^{12}$ cm$^{-2}$ are reasonable for thin III–V channels. Real barriers are finite, however, and the wave function enters them, which lowers the effective $k_z$. In the extreme case $k_z=0$ the Fermi wave vector would be $0.354$ nm$^{-1}$, between the two values used in the table. If the mass rises steadily between them, and if the part of the wave function inside the barrier, where the mass is different, is ignored, the InAs result of the eight-band model would still lie between $0.032\,m$ and $0.043\,m$, well above the edge mass. These bounds do not include the missing inverse mass of part (f): adding $-1.5$ to $-6.5$ as a constant remote term raises the hard-wall mass at the Fermi level to between $0.045\,m$ and $0.052\,m$, while its ratio to the edge mass stays at 2.3 to 2.4. Strain, band bending across the channel and satellite valleys are also omitted, and their effects are not sized here. For GaAs, the edge mass of part (e) lies 21 % below the measured one, a discrepancy that takes a 27 % increase to remove, more than the 19 % rise above the edge mass due to confinement and filling. Whatever its source, it cannot be ignored in a quantitative design. The remaining digits are in the numerical output.

## Numbers as computed

```
hbar^2/(2m) = 0.038100 eV nm^2
kT at 300 K = 0.02585 eV
Plane-wave crystal, m/m* by sum over states = -8.3259
Plane-wave crystal, m/m* by curvature = -8.3258
Weight on upper valence level = 0.666667
Weight on split-off level = 0.333333
Model remote level: height 3.0 eV, Kane energy 3.0 eV
Channel width = 10.0 nm, density = 2.0e+12 cm^-2
k_z = 0.3142, k_F = 0.3545, total k = 0.4737 nm^-1
Quantity (unit)                                     InAs      GaAs
Gap, low temperature, rough input (eV)            0.4200    1.5200
Gap, 300 K, rough input (eV)                      0.3500    1.4200
Spin-orbit splitting, rough input (eV)            0.3900    0.3400
Kane energy E_P, rough input (eV)                22.0000   29.0000
Kane parameter P (eV nm)                          0.9155    1.0511
Upper valence term 2E_P/(3E_g) (1)               34.9206   12.7193
Split-off term E_P/(3(E_g+D)) (1)                 9.0535    5.1971
m/m*, formula (1)                                44.9741   18.9164
m/m*, diagonalization (1)                        44.9741   18.9164
Edge mass, formula (m)                            0.0222    0.0529
Edge mass, formula (1e-29 g)                      2.0255    4.8156
Edge mass if splitting set to zero (m)            0.0187    0.0498
Edge mass if splitting infinite (m)               0.0278    0.0729
Edge mass with E_P 10 % lower (m)                 0.0246    0.0584
Rough measured mass, low end (m)                  0.0230    0.0670
Formula error against low end (%)                -3.3261  -21.0984
Missing m/m* against low end (1)                 -1.4959   -3.9911
E_P that would give low end (eV)                 21.2516   22.5400
Rough measured mass, high end (m)                 0.0260    0.0670
Formula error against high end (%)              -14.4808  -21.0984
Missing m/m* against high end (1)                -6.5126   -3.9911
E_P that would give high end (eV)                18.7418   22.5400
Change of m/m* by model remote level (1)         -1.0000   -1.0000
Nonparabolicity alpha, formula (1/eV)             2.0506    0.5589
Nonparabolicity alpha, numeric (1/eV)             2.0506    0.5589
300 K: edge mass (m)                              0.0189    0.0497
300 K: edge mass change from low T (%)          -14.8454   -5.9233
300 K: bulk mass at energy 1.5 kT (m)             0.0225    0.0520
Channel: parabolic subband bottom (eV)            0.1986    0.0756
Channel: Kane subband bottom (eV)                 0.1468    0.0725
Channel: second subband bottom (eV)               0.4089    0.2619
Channel: Fermi level above bottom (eV)            0.1276    0.0847
Channel: Fermi level above bottom (kT)            4.9355    3.2773
Channel: mass at subband bottom (m)               0.0321    0.0540
Channel: mass at Fermi wave vector (m)            0.0428    0.0590
Channel: Fermi mass / edge mass (1)               2.2631    1.1859
```
